**Lecturer.** Here is the problem.

> A tunnel junction of assumed capacitance $C=$ 1 fF and assumed tunnel resistance $R_T=$ 100000 Ω is connected to an ideal voltage source through a resistor, assumed $R=$ 100 Ω, in series with an inductor $L$. The quality factor is $Q=\sqrt{L/C}/R=$ 5, the temperature is zero, and the bias is $V=$ 10 mV. Find the current, and find how far it lies above the offset line $(V-\frac{1}{2}e/C)/R_T$.

Treat tunnelling to lowest order, with $R_T$ independent of energy. Conventions: $e>0$, $R_K=h/e^2$, $E_c=\frac{1}{2}e^2/C$, time dependence $e^{i\omega t}$.

**Student.** I can finish this now. For a resistor the excess voltage is $g e^2/(4\pi^2C^2V)$ with $g=R_K/R$. I insert $R$ and $C$.

**Lecturer.** That formula has no $L$ in it. Let us see whether the inductor may be dropped. The junction sees $C$ in parallel with $R+i\omega L$:

$$Z_t=\frac{R+i\omega L}{1-\omega^2LC+i\omega RC}.$$

With $\omega_0=1/\sqrt{LC}$ and $u=\omega/\omega_0$, we have $\omega RC=u/Q$, so

$$\mathrm{Re}\,Z_t=\frac{R}{(1-u^2)^2+u^2/Q^2}.$$

At large $u$ this falls as $u^{-4}$. With $L=0$ it would be $R/(1+\omega^2R^2C^2)$, which falls as $\omega^{-2}$.

**Student.** Why should the current care about that power?

**Lecturer.** Because of $P(E)$, the probability density that the environment absorbs energy $E$ in a tunnelling event:

$$P(E)=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}dt\,e^{J(t)+iEt/\hbar},\qquad J(t)=2\int_0^\infty\frac{d\omega}{\omega}\frac{\mathrm{Re}\,Z_t(\omega)}{R_K}\left(e^{-i\omega t}-1\right).$$

Multiply by $E$, write $E\,e^{iEt/\hbar}=-i\hbar\,\partial_t e^{iEt/\hbar}$, and integrate by parts. The boundary terms vanish, since $\mathrm{Re}\,Z_t(0)=R>0$ makes $e^{J}\to0$ at long times. What remains is a factor

$$i\hbar J'(t)=2\hbar\int_0^\infty d\omega\,\frac{\mathrm{Re}\,Z_t(\omega)}{R_K}e^{-i\omega t}.$$

Each exponential shifts the argument of $P$ by $\hbar\omega$. An environment in its ground state cannot give energy away, so $P(E)=0$ for $E<0$. Hence

$$E\,P(E)=\int_0^E dE'\,\kappa(E-E')\,P(E'),\qquad \kappa(E)=\frac{2}{R_K}\mathrm{Re}\,Z_t(E/\hbar).$$

**Student.** At large $E$ you will now replace $\kappa(E-E')$ by $\kappa(E)$. But near $E'=E$ the kernel is not small.

**Lecturer.** Then split the integral at $E/2$. In the lower half, $\kappa(E-E')/\kappa(E)$ stays bounded and tends to 1 at fixed $E'$. Since $\int P\,dE=e^{J(0)}=1$, that half gives $\kappa(E)$ to leading order. The upper half is at most the largest $P$ on $[E/2,E]$ times $\int_0^\infty\kappa\,dE$.

The integral equation also gives $P\le\kappa_{\max}/E$. Put this bound into the upper half: each pass improves the power of $P$ by one, until $P=O(E^{-5})$. The upper half is then $O(E^{-5})$, while $\kappa(E)$ falls as $E^{-4}$. Therefore

$$P(E)\to\frac{\kappa(E)}{E}\to\frac{2R}{R_K}\frac{(\hbar\omega_0)^4}{E^5}.$$

**Student.** And the current?

**Lecturer.** The electron gains $eV$ and leaves $E$ in the environment. The number of electron–hole final states grows linearly with the remainder $eV-E$. With $P(E)=\delta(E)$ the current must be $V/R_T$, which fixes the prefactor:

$$I=\frac{1}{eR_T}\int_0^{eV}dE\,(eV-E)P(E)=\frac{1}{eR_T}\left[eV-\langle E\rangle+\int_{eV}^\infty dE\,(E-eV)P(E)\right].$$

**Student.** You need $\langle E\rangle$, and that must depend on the resonance.

**Lecturer.** Compute it. From $i\hbar J'(0)$,

$$\langle E\rangle=\int_0^\infty\kappa\,dE=\frac{2R}{R_K}\hbar\omega_0 A,\qquad A=\int_0^\infty\frac{du}{(1-u^2)^2+u^2/Q^2}.$$

The substitution $u\to1/u$ shows that $A$ is unchanged by an extra $u^2$ in the numerator. Add the two forms and set $x=u-1/u$:

$$A=\frac{1}{2}\int_{-\infty}^{\infty}\frac{dx}{x^2+1/Q^2}=\frac{\pi Q}{2}.$$

Since $\omega_0RQ=1/C$, we get $\langle E\rangle=\pi\hbar/(R_KC)=\frac{1}{2}e^2/C=E_c$. The resonance drops out of the offset.

For the tail, $\int_{eV}^\infty(E-eV)E^{-5}dE=\left(\frac{1}{3}-\frac{1}{4}\right)(eV)^{-3}$. So for $eV\gg\hbar\omega_0,E_c$

$$\boxed{I\to\frac{1}{R_T}\left[V-\frac{E_c}{e}+\delta V\right],\qquad \delta V=\frac{R}{R_K}\,\frac{(\hbar\omega_0)^4}{6e\,(eV)^3}}$$

**Student.** So where does my formula come from?

**Lecturer.** From $L=0$. Then $\mathrm{Re}\,Z_t\to1/(\omega^2RC^2)$, and the same argument gives $P\to\frac{2}{\pi^2}\,g\,E_c^2/E^3$. The tail integral is now $\int_{eV}^\infty(E-eV)E^{-3}dE=\frac{1}{2}(eV)^{-1}$, which yields your $ge^2/(4\pi^2C^2V)$. Now the numbers for our circuit.

**Student.** First the inductance and the resonance:

- $L=Q^2R^2C=$ 0.250 nH
- $\omega_0=1/\sqrt{LC}=$ 2.00 × 10¹² s⁻¹, so $\hbar\omega_0=$ 1.32 meV
- $R_K=$ 2.58 × 10⁴ Ω, so $R/R_K=$ 0.00387
- $E_c/e=$ 0.0801 mV, so $E_c=$ 0.0801 meV
- $eV=$ 10.0 meV, so $eV/\hbar\omega_0=$ 7.60

Then

$$\delta V=\frac{R}{R_K}\,\frac{(\hbar\omega_0)^4}{6e(eV)^3}$$

has the unit meV⁴/($e$ meV³) = mV, and its value is 1.94 × 10⁻⁶ mV, or 1.94 nV. The current is

$I=$ (10 mV − 0.0801 mV + 1.94 × 10⁻⁶ mV) / (100000 Ω) = 99.2 nA,

and it lies $\delta V/R_T=$ 19.4 fA above the offset line. My resistor formula would have put the excess voltage at 1.68 × 10⁴ nV.

**Lecturer.** The ratio of the two is $6Q^2(eV/\hbar\omega_0)^2=$ 8660. It grows with bias, so raising $V$ does not rescue the resistor formula.

**Student.** One more objection. You took a limit, but 10 mV is a finite voltage. Is the leading term any good there?

**Lecturer.** Test it without the limit. Let the environment absorb energy in multiples of $\delta=eV/N$ with $N=$ 80. Then $\kappa\,dE/E$ becomes $\kappa(k\delta)/k$, and

$$e^{J}\to\exp\left[\sum_{k\ge1}\frac{\kappa(k\delta)}{k}(z^k-1)\right]=\sum_{n\ge0}p_nz^n,\qquad z=e^{-i\delta t/\hbar}.$$

Here $p_n$ is the probability of absorbing $n\delta$. The excess becomes

$$e\,\delta V=\delta\sum_{k\ge1}\kappa(k\delta)-eV+\sum_{n=0}^{N}(eV-n\delta)\,p_n.$$

With the sums over $k$ cut at 1000, this gives $\delta V=$ 2.03 nV. The leading term agrees with it to within a tenth.

**Student.** Then the excess is tiny beside the offset.

**Lecturer.** Divide the two and use $E_c=\pi Q(R/R_K)\hbar\omega_0$:

$$\frac{\delta V}{E_c/e}=\frac{1}{6\pi Q}\left(\frac{\hbar\omega_0}{eV}\right)^3=$$ 2.42 × 10⁻⁵.

**Answer.** $I=$ 99.2 nA, which is 19.4 fA above the offset line in the leading high-voltage approximation.